# Thiele–Padé continuation: Froissart doublets and the precision n points require: test program

```python
# Thiele continued-fraction Pade continuation from Matsubara points.
# Results under test:
#  (A) for G = P/Q with r poles and 2M noisy data, M-r pole-zero doublets appear at
#      the roots of a polynomial s fixed by the noise pattern; separation ~ noise;
#  (B) b bits suffice for n points when 2^-b * S_n(x) <= tau*|C_n(x)-C_{n-1}(x)|,
#      S_n being a first-order worst-case sum over all roundings, with each complex
#      operation taken to have relative error at most 2^-b.
# Symbols: z nodes, u data, a fraction coefficients, C_n = A_n/B_n convergents.
# Energy unit E0 = 8*pi*T, so the nodes are i(2j-1)/8, exact in binary.
import numpy as np
from scipy.integrate import quad
from mpmath import mp, mpf, mpc

mp.dps = 200


def thiele(z, u, kick=None):
    """Coefficients; kick=(level, node, delta) perturbs one table entry."""
    g = list(u)
    a = [g[0]]
    for p in range(1, len(z)):
        for i in range(p, len(z)):
            g[i] = (a[p-1] - g[i]) / ((z[i] - z[p-1]) * g[i])
            if kick is not None and kick[0] == p + 1 and kick[1] == i:
                g[i] *= 1 + kick[2]
        a.append(g[p])
    return a


def evaluate(a, z, x):
    t = a[-1]
    for p in range(len(a) - 2, -1, -1):
        t = a[p] / (1 + (x - z[p]) * t)
    return t


def convergents(a, z, x):
    A, B = [mpc(0), a[0]], [mpc(1), mpc(1)]
    for p in range(1, len(a)):
        f = (x - z[p-1]) * a[p]
        A.append(A[p] + f * A[p-1])
        B.append(B[p] + f * B[p-1])
    return [s / t for s, t in zip(A, B)], B


def polynomials(a, z):
    """Numerator and denominator coefficients, highest power first."""
    def step(new, old, c, node):
        out = [mpc(0)] * max(len(new), len(old) + 1)
        for k, v in enumerate(new):
            out[k] += v
        for k, v in enumerate(old):
            out[k] -= c * node * v
            out[k+1] += c * v
        return out
    A0, A1, B0, B1 = [], [a[0]], [mpc(1)], [mpc(1)]
    for p in range(1, len(a)):
        A0, A1 = A1, step(A1, A0, a[p], z[p-1])
        B0, B1 = B1, step(B1, B0, a[p], z[p-1])
    return A1[::-1], B1[::-1]


def roots(coefficients):
    with mp.workdps(60):
        return mp.polyroots(coefficients, maxsteps=2000, extraprec=500)


def lagrange(z, j, x):
    v = mpc(1)
    for l in range(len(z)):
        if l != j:
            v *= (x - z[l]) / (z[j] - z[l])
    return v


def show(x, digits=6):
    x = complex(x)
    return f"{x.real:.{digits}f}{x.imag:+.{digits}f}i"


NMAX = 48
z = [mpc(0, mpf(2*j + 1) / 8) for j in range(NMAX)]
beta = 8 * mp.pi
print(f"Temperature T = {float(1/beta):.6f} E0; first node = {float(z[0].imag)} i E0")

# ---------------- (A) noise and doublets: Hubbard atom ----------------
U, mu = mpf(2), mpf(8) / 10
boltz1, boltz2 = mp.exp(beta*mu), mp.exp(beta*(2*mu - U))
filling = (boltz1 + boltz2) / (1 + 2*boltz1 + boltz2)
true_poles = [-mu, U - mu]


def G_atom(x):
    return (1 - filling) / (x + mu) + filling / (x + mu - U)


def Q(x):
    return (x + mu) * (x + mu - U)


n_atom, r = 8, 2
M = n_atom // 2
m = M - r
za = z[:n_atom]
clean = [G_atom(x) for x in za]
assert abs(thiele(za[:5], clean[:5])[4]) < mpf(10)**-150   # fraction terminates

rng = np.random.default_rng(7)
raw = rng.normal(size=(n_atom, 2)) / np.sqrt(2)
eta = [mpc(float(v[0]), float(v[1])) for v in raw]

# polynomial s from the solvability conditions
weight = []
for j in range(n_atom):
    w = mpc(1)
    for l in range(n_atom):
        if l != j:
            w /= za[j] - za[l]
    weight.append(w * eta[j] * Q(za[j])**2)
mat, rhs = mp.matrix(m, m), mp.matrix(m, 1)
for k in range(m):
    for q in range(m):
        mat[k, q] = sum(weight[j] * za[j]**(k+q) for j in range(n_atom))
    rhs[k] = -sum(weight[j] * za[j]**(k+m) for j in range(n_atom))
sol = mp.lu_solve(mat, rhs)
s_poly = [mpc(1)] + [sol[k] for k in range(m-1, -1, -1)]
s_roots = roots(s_poly)


def predicted(sk):
    """Residue and zero-minus-pole separation per unit noise."""
    W = sum(eta[j] * Q(za[j])**2 * mp.polyval(s_poly, za[j]) * lagrange(za, j, sk)
            for j in range(n_atom))
    slope = mp.polyval(s_poly, sk, derivative=True)[1]
    residue = W / (Q(sk)**2 * slope)
    return residue, -residue / G_atom(sk)


def noisy_fit(eps):
    a = thiele(za, [c + eps*e for c, e in zip(clean, eta)])
    num, den = polynomials(a, za)
    poles, zeros = roots(den), roots(num)
    found = []
    for sk in s_roots:
        pole = min(poles, key=lambda v: abs(v - sk))
        zero = min(zeros, key=lambda v: abs(v - pole))
        res = mp.polyval(num, pole) / mp.polyval(den, pole, derivative=True)[1]
        found.append((pole, zero - pole, res))
    shift = max(min(abs(v - t) for v in poles) for t in true_poles)
    return a, found, shift


tiny = mpf(10)**-20
a_t, found_t, _ = noisy_fit(tiny)
for sk, (pole, sep, res) in zip(s_roots, found_t):
    res1, sep1 = predicted(sk)
    assert abs(pole - sk) < mpf(10)**-8
    assert abs(sep / (tiny*sep1) - 1) < 1e-8
    assert abs(res / (tiny*res1) - 1) < 1e-8
a_s = noisy_fit(tiny/100)[0]
assert abs(a_t[4]/a_s[4] - 100) < 1e-6 and abs(a_t[5]/a_s[5] - 1) < 1e-6

print(f"Hubbard atom: U = {float(U)} E0, mu = {float(mu)} E0, "
      f"filling per spin = {float(filling):.6f}")
print(f"True poles (E0): {float(true_poles[0]):.3f}, {float(true_poles[1]):.3f}; "
      f"points = {n_atom}, total poles = {M}, doublets = {m}")
for k, sk in enumerate(s_roots):
    print(f"Predicted doublet {k+1} position (E0): {show(sk)}; "
          f"|separation|/noise = {float(abs(predicted(sk)[1])):.4e} E0^2")
results = []
for eps in (mpf(10)**-8, mpf(10)**-10):
    a_e, found, shift = noisy_fit(eps)
    results.append(found)
    print(f"Noise {float(eps):.0e} /E0: |a5| = {float(abs(a_e[4])):.3e} /E0, "
          f"|a6| = {float(abs(a_e[5])):.3e} /E0, "
          f"true-pole shift = {float(shift):.2e} E0")
    for k, (pole, sep, res) in enumerate(found):
        print(f"  doublet {k+1}: pole {show(pole)} E0, |separation| = "
              f"{float(abs(sep)):.3e} E0, |residue| = {float(abs(res)):.3e}")
for first, second in zip(*results):
    assert abs(abs(first[1]) / abs(second[1]) / 100 - 1) < 0.1

# ---------------- (B) precision: semicircular band ----------------
centre = mpf(1) / 4


def G_band(x):
    y = x - centre
    return 2 / (y + mp.sqrt(y - 1) * mp.sqrt(y + 1))


def integrand(t, part):
    # energy = centre + sin t, density (2/pi) cos t, measure cos t dt
    v = 2/np.pi * np.cos(t)**2 / (0.125j - 0.25 - np.sin(t))
    return v.real if part == 0 else v.imag


direct = [quad(integrand, -np.pi/2, np.pi/2, args=(k,))[0] for k in (0, 1)]
assert abs(complex(*direct) - complex(G_band(z[0]))) < 1e-8

u = [G_band(x) for x in z]
a = thiele(z, u)
probes = [mpc(mpf(k)/2, mpf(1)/16) for k in range(-2, 3)]
node_tab = [convergents(a, z, x) for x in z]
probe_tab = [convergents(a, z, x) for x in probes]


def response(n, j, x, Bx):
    return (node_tab[j][1][n] / Bx[n])**2 * lagrange(z[:n], j, x)


def rounding_factor(C, p, value):
    return (value - C[p-1]) * (value - C[p-2]) / (C[p-1] - C[p-2])


# interpolant from a linear solve, without continued fractions
mat, rhs = mp.matrix(8, 8), mp.matrix(8, 1)
for j in range(8):
    for k in range(4):
        mat[j, k] = z[j]**k
        mat[j, 4+k] = -u[j] * z[j]**k
    rhs[j] = u[j] * z[j]**4
sol = mp.lu_solve(mat, rhs)
x0, C0, B0 = probes[3], probe_tab[3][0], probe_tab[3][1]
ratio = (sum(sol[k]*x0**k for k in range(4))
         / (x0**4 + sum(sol[4+k]*x0**k for k in range(4))))
assert abs(ratio - evaluate(a[:8], z, x0)) < mpf(10)**-100

# contribution of the last point, response to data, rounding as data error
nt, small = 12, mpf(10)**-60
base = evaluate(a[:nt], z, x0)
product = mpc((-1)**(nt-1))
for p in range(nt):
    product *= a[p]
for p in range(nt - 1):
    product *= x0 - z[p]
difference = base - evaluate(a[:nt-1], z, x0)
assert abs(difference / (product / (B0[nt]*B0[nt-1])) - 1) < mpf(10)**-80
for j in (0, 5, 11):
    moved = u[:nt]
    moved[j] += small
    change = (evaluate(thiele(z[:nt], moved), z, x0) - base) / small
    assert abs(change / response(nt, j, x0, B0) - 1) < mpf(10)**-20
for level, j in ((2, 6), (5, 8), (12, 11)):
    kicked = thiele(z[:nt], u[:nt], (level, j, small))
    change = (evaluate(kicked, z, x0) - base) / small
    equal = response(nt, j, x0, B0) * rounding_factor(node_tab[j][0], level, u[j])
    assert abs(change / equal - 1) < mpf(10)**-20

backward = []
for j in range(NMAX):
    total = sum(abs(rounding_factor(node_tab[j][0], p, u[j])) for p in range(2, j+2))
    backward.append(abs(u[j]) + 3*total)
tau = mpf(1) / 100


def bits_needed(n):
    worst = mpf(0)
    for x, (C, B) in zip(probes, probe_tab):
        S = sum(abs(response(n, j, x, B)) * backward[j] for j in range(n))
        S += 3 * (abs(C[n]) + sum(abs(rounding_factor(C, p, C[n]))
                                  for p in range(2, n+1)))
        worst = max(worst, S / (tau * abs(C[n] - C[n-1])))
    return int(mp.ceil(mp.log(worst, 2)))


def run(n, bits):
    """The complete algorithm in mpmath arithmetic with the given number of bits.

    Hardware complex doubles round products and quotients less closely, so their
    errors can be several times larger than those of the 53-bit runs here.
    """
    with mp.workprec(bits):
        coeff = thiele(z[:n], [+v for v in u[:n]])
        return coeff, [evaluate(coeff, z, x) for x in probes]


def loss(n, bits):
    """Largest error relative to the contribution of the last point."""
    try:
        values = run(n, bits)[1]
    except ZeroDivisionError:
        return mpf('inf')
    return max(abs(v - t[0][n]) / abs(t[0][n] - t[0][n-1])
               for v, t in zip(values, probe_tab))


print(f"Band: half-width 1 E0, centre {float(centre)} E0; probes Re = -1..1 "
      f"step 0.5 E0, Im = {float(probes[0].imag)} E0; tau = {float(tau)}")
print("Columns: n | bits by bound | digits by bound | digits that just work |")
print("  max |Cn-Cn-1| | max |Cn-G| exact arithmetic | max |Cn-G| 53-bit mpmath (1/E0)")
log2 = float(mp.log10(2))
for n in (8, 16, 24, 32, 48):
    bound = bits_needed(n)
    assert loss(n, bound) <= tau
    least = bound
    while least > 5 and loss(n, least - 1) <= tau:
        least -= 1
    # absolute values are summed in the bound: allow at most four digits of excess
    assert (bound - least) * log2 <= 4.0
    gain = max(abs(t[0][n] - t[0][n-1]) for t in probe_tab)
    trunc = max(abs(t[0][n] - G_band(x)) for x, t in zip(probes, probe_tab))
    err53 = max(abs(v - G_band(x)) for x, v in zip(probes, run(n, 53)[1]))
    print(f"{n:3d} | {bound:4d} | {bound*log2:6.1f} | {least*log2:6.1f} | "
          f"{float(gain):.2e} | {float(trunc):.2e} | {float(err53):.2e}")

safe = 4
while safe + 2 <= NMAX and bits_needed(safe + 2) <= 53:
    safe += 2
works = 4
while works + 2 <= NMAX and loss(works + 2, 53) <= tau:
    works += 2
assert works >= safe
print(f"Largest even n at 53 bits: guaranteed by bound {safe}, found by running {works}")


# doublets made by rounding alone
def separations(coeff):
    num, den = polynomials(coeff, z)
    zeros = roots(num)
    return [min(abs(p - q) for q in zeros) for p in roots(den)]


nd = 32
bits_nd = bits_needed(nd)
exact_sep = min(separations(a[:nd]))
sep53 = separations(run(nd, 53)[0])
sep_ok = separations(run(nd, bits_nd)[0])
limit = exact_sep / 100
count53 = sum(s < limit for s in sep53)
count_ok = sum(s < limit for s in sep_ok)
assert count53 >= 1 and count_ok == 0
print(f"n = {nd}: smallest pole-zero distance, exact arithmetic = "
      f"{float(exact_sep):.3e} E0; at 53 bits = {float(min(sep53)):.3e} E0")
print(f"Pairs closer than {float(limit):.2e} E0: {count53} of {nd//2} at 53 bits, "
      f"{count_ok} at {bits_nd} bits")
xm, Cm = probes[2], probe_tab[2][0]
print(f"At x = {show(xm, 4)} E0: G = {show(G_band(xm), 10)} /E0")
print(f"  C_{nd} exact arithmetic = {show(Cm[nd], 10)} /E0")
print(f"  C_{nd} at 53 bits = {show(run(nd, 53)[1][2], 10)} /E0")
print("ALL CHECKS PASSED")
```

It prints:

```
Temperature T = 0.039789 E0; first node = 0.125 i E0
Hubbard atom: U = 2.0 E0, mu = 0.8 E0, filling per spin = 0.500000
True poles (E0): -0.800, 1.200; points = 8, total poles = 4, doublets = 2
Predicted doublet 1 position (E0): 0.020302+0.930198i; |separation|/noise = 1.8498e-01 E0^2
Predicted doublet 2 position (E0): -0.072722+1.566607i; |separation|/noise = 2.3436e-01 E0^2
Noise 1e-08 /E0: |a5| = 2.053e-06 /E0, |a6| = 5.241e+00 /E0, true-pole shift = 9.13e-08 E0
  doublet 1: pole 0.020302+0.930198i E0, |separation| = 1.850e-09 E0, |residue| = 9.406e-10
  doublet 2: pole -0.072722+1.566607i E0, |separation| = 2.344e-09 E0, |residue| = 1.069e-09
Noise 1e-10 /E0: |a5| = 2.053e-08 /E0, |a6| = 5.241e+00 /E0, true-pole shift = 9.13e-10 E0
  doublet 1: pole 0.020302+0.930198i E0, |separation| = 1.850e-11 E0, |residue| = 9.406e-12
  doublet 2: pole -0.072722+1.566607i E0, |separation| = 2.344e-11 E0, |residue| = 1.069e-11
Band: half-width 1 E0, centre 0.25 E0; probes Re = -1..1 step 0.5 E0, Im = 0.0625 E0; tau = 0.01
Columns: n | bits by bound | digits by bound | digits that just work |
  max |Cn-Cn-1| | max |Cn-G| exact arithmetic | max |Cn-G| 53-bit mpmath (1/E0)
  8 |   32 |    9.6 |    8.7 | 5.84e-02 | 3.53e-02 | 3.53e-02
 16 |   65 |   19.6 |   18.4 | 4.91e-03 | 3.07e-03 | 3.65e-03
 24 |  105 |   31.6 |   30.1 | 7.94e-04 | 5.08e-04 | 3.77e-03
 32 |  150 |   45.2 |   44.0 | 1.74e-04 | 1.13e-04 | 4.77e-03
 48 |  247 |   74.4 |   72.8 | 1.31e-05 | 8.59e-06 | 1.60e-03
Largest even n at 53 bits: guaranteed by bound 12, found by running 14
n = 32: smallest pole-zero distance, exact arithmetic = 2.269e-03 E0; at 53 bits = 8.912e-18 E0
Pairs closer than 2.27e-05 E0: 8 of 16 at 53 bits, 0 at 150 bits
At x = 0.0000+0.0625i E0: G = -0.4677966028-1.8157890300i /E0
  C_32 exact arithmetic = -0.4677965004-1.8157890268i /E0
  C_32 at 53 bits = -0.4678010094-1.8157959101i /E0
ALL CHECKS PASSED
```
